# Midgap Decay in an Alternating Chain and Its Two-Band Approximation: a program that tests the result

```python
# RESULT UNDER TEST
# A chain with alternating hoppings t1, t2 and cell length a has the midgap
# amplitude decay constant kappa = |ln(t1/t2)|/a.  With lam = |ln(t1/t2)|:
#   edge-matched two-band model (true gap and mass): 2*sinh(lam/2)/a
#   Bloch matrix linearised in q (equally spaced sites): 2*tanh(lam/2)/a
# The program finds the hopping ratios where these are wrong by ten percent
# and applies the result to armchair graphene nanoribbons, whose transverse
# modes are such chains.  Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eig
from scipy.optimize import brentq

HBAR2_OVER_M0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2


def decay_exponents(h_cell, h_next, energy=0.0):
    """Sorted |ln|z|| per cell for Bloch factors z at a given energy."""
    n = len(h_cell)
    one, zero = np.eye(n), np.zeros((n, n))
    left = np.block([[zero, one], [-h_next.T, energy * one - h_cell]])
    right = np.block([[one, zero], [zero, h_next]])
    with np.errstate(all="ignore"):
        z = eig(left, right, right=False)
    z = z[np.isfinite(z)]
    size = np.abs(z)
    size = size[(size > 1e-8) & (size < 1e8)]
    return np.sort(np.abs(np.log(size)))


def chain_blocks(t1, t2):
    return (np.array([[0.0, t1], [t1, 0.0]]),
            np.array([[0.0, 0.0], [t2, 0.0]]))


def bloch(k, t1, t2):
    """Bloch matrix, cell length 1, sites equally spaced."""
    f = t1 * np.exp(0.5j * k) + t2 * np.exp(-0.5j * k)
    return np.array([[0.0, f], [np.conj(f), 0.0]])


def numeric_edge_matched(t1, t2):
    """sqrt(m*Delta)/hbar with mass from finite differences of the band."""
    h = 1e-3
    e0 = np.linalg.eigvalsh(bloch(np.pi, t1, t2))[1]
    e1 = np.linalg.eigvalsh(bloch(np.pi + h, t1, t2))[1]
    curvature = 2 * (e1 - e0) / h**2
    return np.sqrt(e0 / curvature)


def numeric_linearised(t1, t2):
    """Imaginary q at which the linearised Bloch matrix is singular."""
    h = 1e-4
    slope = (bloch(np.pi + h, t1, t2) - bloch(np.pi - h, t1, t2)) / (2 * h)
    q = np.linalg.eigvals(-np.linalg.solve(slope, bloch(np.pi, t1, t2)))
    return np.max(np.abs(q.imag))


# --- chain: exact decay and both approximations, for several ratios
for t1, t2 in [(2.0, 1.0), (1.0, 3.0), (5.0, 1.0)]:
    lam = abs(np.log(t1 / t2))
    blocks = chain_blocks(t1, t2)
    assert abs(decay_exponents(*blocks)[0] - lam) < 1e-8
    assert abs(numeric_edge_matched(t1, t2) - 2 * np.sinh(lam / 2)) < 1e-5
    assert abs(numeric_linearised(t1, t2) - 2 * np.tanh(lam / 2)) < 1e-6
    e_test = 0.6 * abs(t1 - t2)
    formula = np.arccosh((t1**2 + t2**2 - e_test**2) / (2 * t1 * t2))
    assert abs(decay_exponents(*blocks, e_test)[0] - formula) < 1e-8
    grid = np.linspace(-0.9, 0.9, 19) * abs(t1 - t2)
    scan = [decay_exponents(*blocks, e)[0] for e in grid]
    assert np.argmax(scan) == 9          # midgap decays fastest


# --- finite chains between contacts, strong or weak bonds at the ends
def transmission(cells, t1, t2, gamma=1.0):
    bonds = np.array(([t1, t2] * cells)[:-1])
    inverse_g = -(np.diag(bonds, 1) + np.diag(bonds, -1)).astype(complex)
    inverse_g[0, 0] += 0.5j * gamma
    inverse_g[-1, -1] += 0.5j * gamma
    return gamma**2 * abs(np.linalg.inv(inverse_g)[0, -1])**2


for t1, t2 in [(2.0, 1.0), (1.0, 2.0)]:
    rate = np.log(transmission(12, t1, t2) / transmission(20, t1, t2)) / 8
    assert abs(rate - 2 * np.log(2.0)) < 1e-5

# --- ten percent thresholds: from the formulas and from numerical models
x_a = brentq(lambda x: np.sinh(x) / x - 1.1, 0.1, 3)
x_b = brentq(lambda x: np.tanh(x) / x - 0.9, 0.1, 3)
ratio_a, ratio_b = np.exp(2 * x_a), np.exp(2 * x_b)
numeric_a = brentq(lambda r: numeric_edge_matched(r, 1.0)
                   / decay_exponents(*chain_blocks(r, 1.0))[0] - 1.1, 2, 10)
numeric_b = brentq(lambda r: numeric_linearised(r, 1.0)
                   / decay_exponents(*chain_blocks(r, 1.0))[0] - 0.9, 1.5, 10)
assert abs(numeric_a - ratio_a) < 1e-3
assert abs(numeric_b - ratio_b) < 1e-3

# --- armchair ribbon, rough graphene parameters
HOP, BOND = 2.7, 0.142
CELL = 1.5 * BOND


def ribbon_blocks(lines, edge=0.0, second=0.0, third=0.0):
    """Full ribbon cell (length 3 bonds) built from atomic positions."""
    pos, row = [], []
    for j in range(lines):
        for x in (0.0, 1.0):
            pos.append((x + 1.5 * (j % 2), j * np.sqrt(3) / 2))
            row.append(j)
    pos, row = np.array(pos), np.array(row)

    def block(shift):
        d = pos[None, :, :] + np.array([shift, 0.0]) - pos[:, None, :]
        dist = np.hypot(d[..., 0], d[..., 1])
        h = HOP * (abs(dist - 1) < 1e-6).astype(float)
        same_edge = ((row[:, None] == row[None, :])
                     & ((row[:, None] == 0) | (row[:, None] == lines - 1)))
        h = np.where(same_edge, h * (1 + edge), h)
        h += second * HOP * (abs(dist - np.sqrt(3)) < 1e-6)
        h += third * HOP * (abs(dist - 2) < 1e-6)
        return h
    return block(0.0), block(3.0)


def mode_factors(lines):
    """Second hopping of each transverse mode in units of HOP."""
    p = np.arange(1, lines // 2 + 1)
    return 2 * np.cos(p * np.pi / (lines + 1))


def slowest_mode(lines):
    c = mode_factors(lines)
    return int(np.argmin(np.abs(np.log(c)))) + 1


for lines in (7, 9, 13):
    c = mode_factors(lines)[slowest_mode(lines) - 1]
    full = decay_exponents(*ribbon_blocks(lines))[0] / (3 * BOND)
    assert abs(full - abs(np.log(c)) / CELL) < 1e-5
    h0, h1 = ribbon_blocks(lines)
    levels = np.linalg.eigvalsh(h0 + h1 + h1.T)
    full_gap = levels[lines] - levels[lines - 1]
    assert abs(full_gap - 2 * HOP * abs(c - 1)) < 1e-9

N = 13
p_low = slowest_mode(N)
ta, tb = HOP, HOP * mode_factors(N)[p_low - 1]
delta = abs(ta - tb)
lam = abs(np.log(ta / tb))
kappa = lam / CELL
kappa_a = 2 * np.sinh(lam / 2) / CELL
kappa_b = 2 * np.tanh(lam / 2) / CELL
mass = HBAR2_OVER_M0 * delta / (ta * tb * CELL**2)
kappa_parabolic = np.sqrt(2 * mass * delta / HBAR2_OVER_M0)


def err_a(lam_value):
    return 100 * (2 * np.sinh(lam_value / 2) / lam_value - 1)


# largest error of the edge-matched model in the slowest mode of any ribbon
worst = (0.0, 0, 0.0)
for lines in range(3, 201):
    if lines % 3 == 2:
        continue                          # no gap in this model
    lam_n = abs(np.log(mode_factors(lines)[slowest_mode(lines) - 1]))
    worst = max(worst, (err_a(lam_n), lines, np.exp(lam_n)))
assert worst[0] < 10

# a high mode that lies beyond the threshold, checked in the full ribbon
N_HIGH, P_HIGH = 16, 8
lam_high = abs(np.log(mode_factors(N_HIGH)[P_HIGH - 1]))
all_high = decay_exponents(*ribbon_blocks(N_HIGH))
assert np.min(np.abs(all_high - 2 * lam_high)) < 1e-5
assert np.exp(lam_high) > ratio_a and err_a(lam_high) > 10

# --- uniform field: tunnelling exponent, and direct evolution through the gap
FIELD = 0.1                               # eV/nm, that is 1 MV/cm


def kappa_at(e):
    c = (ta**2 + tb**2 - e**2) / (2 * ta * tb)
    return np.arccosh(max(c, 1.0)) / CELL


s_exact = 2 / FIELD * quad(kappa_at, -delta, delta)[0]
s_a = np.pi * delta**2 / (FIELD * CELL * np.sqrt(ta * tb))
s_constant = 2 * kappa * 2 * delta / FIELD
steps = 40000
dk = 2 * np.pi / steps
state = np.linalg.eigh(bloch(0.0, ta, tb))[1][:, 0].astype(complex)
for i in range(steps):
    k = (i + 0.5) * dk
    f = ta * np.exp(0.5j * k) + tb * np.exp(-0.5j * k)
    size = abs(f)
    angle = size * dk / (FIELD * CELL)
    u = -1j * np.sin(angle) * f / size
    v = -1j * np.sin(angle) * np.conj(f) / size
    cosine = np.cos(angle)
    state = np.array([cosine * state[0] + u * state[1],
                      v * state[0] + cosine * state[1]])
upper = np.linalg.eigh(bloch(2 * np.pi, ta, tb))[1][:, 1]
p_evolved = abs(np.vdot(upper, state))**2
# the exponent omits small transients at the ends of the sweep
assert abs(p_evolved / np.exp(-s_exact) - 1) < 0.05

# --- sizes of neglected effects
LENGTH, TEMP = 10.0, 300.0
EDGE, SECOND, THIRD = 0.12, 0.10, 0.07
kT = const.k * TEMP / const.e
k_edge = decay_exponents(*ribbon_blocks(N, edge=EDGE))[0] / (3 * BOND)
k_third = decay_exponents(*ribbon_blocks(N, third=THIRD))[0] / (3 * BOND)
blocks_second = ribbon_blocks(N, second=SECOND)
k_second = max(decay_exponents(*blocks_second, e)[0]
               for e in np.linspace(-1.5, 1.5, 301)) / (3 * BOND)
mean_hop = (ta + tb) / 2
lam_double = np.log((mean_hop + delta) / (mean_hop - delta))
k_double = lam_double / CELL


def thermal_weight(e):
    return 1 / (4 * kT * np.cosh(e / (2 * kT))**2)


through = quad(lambda e: np.exp(-2 * kappa_at(e) * LENGTH)
               * thermal_weight(e), -delta, delta, limit=200,
               points=[0.0])[0]
over = 2 / (1 + np.exp(delta / kT))


def change(value):
    return 100 * (value / kappa - 1)


print(f"Threshold A (edge-matched, +10%): x = {x_a:.4f}, lam = {2*x_a:.4f}")
print(f"Threshold A hopping ratio: {ratio_a:.4f}; numerical {numeric_a:.4f}")
print(f"Threshold A gap / full energy span: {np.tanh(x_a):.4f}")
print(f"Threshold A ratio from lam^2/24 law: {np.exp(np.sqrt(2.4)):.3f}")
print(f"Threshold B (linearised, -10%): x = {x_b:.4f}, lam = {2*x_b:.4f}")
print(f"Threshold B hopping ratio: {ratio_b:.4f}; numerical {numeric_b:.4f}")
print(f"Threshold B gap / full energy span: {np.tanh(x_b):.4f}")
print(f"Ribbon inputs: t = {HOP} eV, bond = {BOND} nm, N = {N}")
print(f"Chain cell length a: {CELL:.4f} nm; slowest mode p = {p_low}")
print(f"Chain hoppings: {ta:.4f} eV and {tb:.4f} eV")
print(f"Hopping ratio: {np.exp(lam):.4f}; lam = {lam:.5f}")
print(f"Gap: {2*delta:.4f} eV; half-gap {delta:.4f} eV")
print(f"Band-edge mass: {mass:.4f} m0")
print(f"Exact midgap kappa: {kappa:.5f} 1/nm")
print(f"Edge-matched kappa: {kappa_a:.5f} 1/nm ({change(kappa_a):+.3f} %)")
print(f"Linearised kappa: {kappa_b:.5f} 1/nm ({change(kappa_b):+.3f} %)")
print(f"One parabolic band: {kappa_parabolic:.5f} 1/nm "
      f"({change(kappa_parabolic):+.1f} %)")
print(f"Worst slowest mode, N = 3 to 200: N = {worst[1]}, "
      f"ratio {worst[2]:.4f}, error A {worst[0]:+.3f} %")
print(f"High mode N = {N_HIGH}, p = {P_HIGH}: ratio {np.exp(lam_high):.3f}, "
      f"kappa {lam_high/CELL:.3f} 1/nm, error A {err_a(lam_high):+.2f} %")
print(f"Channel length: {LENGTH} nm; temperature {TEMP} K; kT {kT:.5f} eV")
print(f"exp(-2 kappa L), exact: {np.exp(-2*kappa*LENGTH):.3e}")
print(f"exp(-2 kappa L), edge-matched: {np.exp(-2*kappa_a*LENGTH):.3e}")
print(f"Thermal average through the gap: {through:.3e}")
print(f"Thermal share over both band edges: {over:.3e}")
print(f"Field: {FIELD*10:.1f} MV/cm; gap/field {2*delta/FIELD:.2f} nm")
print(f"Field exponent S, exact band: {s_exact:.4f}")
print(f"Field exponent S, edge-matched: {s_a:.4f}")
print(f"Field exponent with constant midgap kappa: {s_constant:.4f}")
print(f"exp(-S): {np.exp(-s_exact):.3e}; direct evolution {p_evolved:.3e}")
print(f"Edge bonds +{100*EDGE:.0f} %: kappa {k_edge:.4f} 1/nm "
      f"({change(k_edge):+.1f} %)")
print(f"Second neighbours {SECOND:.2f} t: largest kappa in gap "
      f"{k_second:.4f} 1/nm ({change(k_second):+.1f} %)")
print(f"Third neighbours {THIRD:.2f} t: kappa {k_third:.4f} 1/nm "
      f"({change(k_third):+.1f} %)")
print(f"Gap doubled, same mean hopping: kappa {k_double:.4f} 1/nm "
      f"({change(k_double):+.1f} %), error A {err_a(lam_double):+.3f} %")
print("no test failed")
```

Printed output:

```
Threshold A (edge-matched, +10%): x = 0.7634, lam = 1.5268
Threshold A hopping ratio: 4.6034; numerical 4.6034
Threshold A gap / full energy span: 0.6431
Threshold A ratio from lam^2/24 law: 4.708
Threshold B (linearised, -10%): x = 0.5838, lam = 1.1676
Threshold B hopping ratio: 3.2143; numerical 3.2143
Threshold B gap / full energy span: 0.5254
Ribbon inputs: t = 2.7 eV, bond = 0.142 nm, N = 13
Chain cell length a: 0.2130 nm; slowest mode p = 5
Chain hoppings: 2.7000 eV and 2.3430 eV
Hopping ratio: 1.1524; lam = 0.14183
Gap: 0.7141 eV; half-gap 0.3570 eV
Band-edge mass: 0.0948 m0
Exact midgap kappa: 0.66588 1/nm
Edge-matched kappa: 0.66643 1/nm (+0.084 %)
Linearised kappa: 0.66476 1/nm (-0.167 %)
One parabolic band: 0.94248 1/nm (+41.5 %)
Worst slowest mode, N = 3 to 200: N = 4, ratio 1.6180, error A +0.968 %
High mode N = 16, p = 8: ratio 5.419, kappa 7.934 1/nm, error A +12.33 %
Channel length: 10.0 nm; temperature 300.0 K; kT 0.02585 eV
exp(-2 kappa L), exact: 1.645e-06
exp(-2 kappa L), edge-matched: 1.627e-06
Thermal average through the gap: 2.146e-06
Thermal share over both band edges: 2.010e-06
Field: 1.0 MV/cm; gap/field 7.14 nm
Field exponent S, exact band: 7.4703
Field exponent S, edge-matched: 7.4750
Field exponent with constant midgap kappa: 9.5094
exp(-S): 5.698e-04; direct evolution 5.714e-04
Edge bonds +12 %: kappa 0.7903 1/nm (+18.7 %)
Second neighbours 0.10 t: largest kappa in gap 0.6642 1/nm (-0.2 %)
Third neighbours 0.07 t: kappa 0.7891 1/nm (+18.5 %)
Gap doubled, same mean hopping: kappa 1.3385 1/nm (+101.0 %), error A +0.339 %
no test failed
```
